**Testing the optimal emissivity pattern for radiative cooling**

At fixed surface temperature $T$, the net radiative loss of a reciprocal surface is bounded by the integral of $\mu\max(B-I,0)$ over wavelength and direction, where $B$ is the blackbody radiance, $I$ the incoming radiance and $\mu$ the cosine of the angle from the normal. The program asserts the power balance for random unitary scattering networks, and the equality of emissivity and absorptivity for the symmetric ones. A linear program that is not given the rule finds the same on-off pattern, with a net loss of 71.17 W/m² against 71.18 W/m² from the closed form. Further assertions compare the cone edge with root finding, the closed form with direct quadrature, and the temperature slope with finite differences. For a 285 K surface under the model sky with air at 300 K, the output gives net losses of 17.8 W/m² for a black emitter and 70.5 W/m² for an all-angle window emitter. At 330 K the order is reversed: the black emitter loses 316 W/m² and the window emitter 183 W/m², with sunlight left out. The program also prints the sizes of convection, absorbed direct sunlight, sky changes and material imperfections.

## Check in Python

```python
"""
Result under test: at fixed surface temperature T, the net radiative loss
    q = integral d(lambda) d(Omega) mu * emissivity * (B - I)
of a reciprocal opaque surface is largest for emissivity 1 where B > I and
0 where B < I. B: blackbody radiance at T; I: incoming radiance;
mu: cosine of the angle from the surface normal.
For nonreciprocal surfaces absorptivity takes the place of emissivity.
Sky model: I = (1 - t**(1/mu)) * B(T_air), t = zenith transmittance.
Wavelengths are in um, radiance in W/(m2 um sr), flux in W/m2.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, linprog
from scipy.special import expn

rng = np.random.default_rng(7)

# Rough typical parameters of a roof cooler under a clear sky that is
# taken as opaque outside the 8-13 um window
T_AIR, T_SURF, T_WARM = 300.0, 285.0, 330.0
WINDOW = [(8.0, 9.3, 0.85), (9.3, 9.9, 0.50), (9.9, 13.0, 0.85)]
OPAQUE = [(2.0, 4.0, 0.0), (4.0, 8.0, 0.0), (13.0, 30.0, 0.0),
          (30.0, 100.0, 0.0), (100.0, 1000.0, 0.0)]
H_SHELTERED, H_OPEN = 2.0, 8.0             # W/(m2 K)
T_SUN, SUN_HALF_ANGLE = 5800.0, 4.65e-3    # K, rad
SUN_TRANSMITTANCE, SUN_ZENITH_DEG = 0.75, 30.0
DIFFUSE_FRACTION = 0.10
SOLAR_ABSORPTANCE = 0.03
FILM_THICKNESS, FILM_CONDUCTIVITY = 100e-6, 0.2   # m, W/(m K)


def planck(wavelength, temperature):
    lam = wavelength * 1e-6
    x = const.h * const.c / (lam * const.k * temperature)
    return 2 * const.h * const.c**2 / lam**5 / np.expm1(x) * 1e-6


def planck_slope(wavelength, temperature):
    x = const.h * const.c / (wavelength * 1e-6 * const.k * temperature)
    return planck(wavelength, temperature) * x / (-np.expm1(-x)) / temperature


def spectral_nodes(bands, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    lam, wt, trans = [], [], []
    for low, high, t in bands:
        lam.append(0.5 * (high + low) + 0.5 * (high - low) * nodes)
        wt.append(0.5 * (high - low) * weights)
        trans.append(np.full(count, t))
    return np.concatenate(lam), np.concatenate(wt), np.concatenate(trans)


def cone_cosine(lam, trans, temperature, air):
    ratio = planck(lam, temperature) / planck(lam, air)
    return np.clip(np.log(trans) / np.log1p(-ratio), 1e-9, 1.0)


def optimal_flux(temperature, air=T_AIR, bands=WINDOW):
    """Closed form for a surface colder than the air."""
    assert temperature < air
    lam, wt, trans = spectral_nodes(bands, 24)
    own, sky = planck(lam, temperature), planck(lam, air)
    edge = cone_cosine(lam, trans, temperature, air)
    tau = -np.log(trans)
    angular = 2 * np.pi * ((own - sky) * (1 - edge**2) / 2
                           + sky * (expn(3, tau) - edge**2 * expn(3, tau / edge)))
    return float(np.sum(wt * angular))


class SkyGrid:
    """Direct quadrature of the defining flux integral."""

    def __init__(self, spectral_count, angular_count):
        lam, wt, trans = spectral_nodes(WINDOW + OPAQUE, spectral_count)
        mu = (np.arange(angular_count) + 0.5) / angular_count
        self.lam, self.trans, self.mu = lam[:, None], trans[:, None], mu[None, :]
        self.weight = wt[:, None] * 2 * np.pi * self.mu / angular_count
        self.sky = (1 - self.trans**(1 / self.mu)) * planck(self.lam, T_AIR)
        self.in_window = (self.trans > 0) & (self.mu > 0)

    def excess(self, temperature):
        return planck(self.lam, temperature) - self.sky

    def flux(self, emissivity, temperature):
        return float(np.sum(self.weight * emissivity * self.excess(temperature)))

    def cone_pattern(self, temperature):
        pattern = np.zeros(self.weight.shape)
        rows = self.trans[:, 0] > 0
        edge = cone_cosine(self.lam[rows], self.trans[rows], temperature, T_AIR)
        pattern[rows] = self.mu > edge
        return pattern


# ---- Power balance from unitary scattering networks -----------------------
def network(unitary, incoming, own):
    """First ports: sky channels; remaining ports: thermal bath of the body."""
    n = len(incoming)
    power = np.abs(unitary)**2
    bath = np.full(len(unitary) - n, own)
    outgoing = power[:n] @ np.concatenate([incoming, bath])
    absorptivity = power[n:, :n].sum(axis=0)
    emissivity = power[:n, n:].sum(axis=1)
    return outgoing.sum() - incoming.sum(), absorptivity, emissivity


largest_mismatch = 0.0
for _ in range(200):
    matrix = rng.normal(size=(9, 9)) + 1j * rng.normal(size=(9, 9))
    unitary, _r = np.linalg.qr(matrix)
    incoming = rng.uniform(0, 2, 5)
    net, absorb, emit = network(unitary, incoming, 1.0)
    assert abs(net - absorb @ (1 - incoming)) < 1e-11
    assert net <= np.maximum(1 - incoming, 0).sum() + 1e-11
    assert abs(absorb.sum() - emit.sum()) < 1e-11
    largest_mismatch = max(largest_mismatch, np.max(np.abs(absorb - emit)))
    net, absorb, emit = network(unitary @ unitary.T, incoming, 1.0)
    assert np.allclose(absorb, emit, atol=1e-11)
assert largest_mismatch > 0.1

two_channel = np.array([5.0, 0.2])    # incoming radiance in units of B
two_bound = np.maximum(1 - two_channel, 0).sum()
one_way = np.zeros((4, 4))
for source, target in [(0, 1), (1, 3), (2, 0), (3, 2)]:
    one_way[target, source] = 1
retro = np.zeros((4, 4))
for source, target in [(0, 0), (1, 3), (2, 2), (3, 1)]:
    retro[target, source] = 1
one_way_net, one_way_abs, one_way_emit = network(one_way, two_channel, 1.0)
retro_net, retro_abs, retro_emit = network(retro, two_channel, 1.0)
assert np.isclose(one_way_net, two_bound) and np.isclose(retro_net, two_bound)
assert np.allclose(one_way_emit, [1, 0]) and np.allclose(one_way_abs, [0, 1])
assert np.allclose(retro_emit, retro_abs)
swap = np.array([[0.0, 1.0], [1.0, 0.0]])
specular_values = []
for angle in np.linspace(0, np.pi / 2, 101):
    r, s = np.sin(angle), np.cos(angle)
    pair = np.block([[r * swap, s * np.eye(2)], [s * np.eye(2), -r * swap]])
    assert np.allclose(pair @ pair.T, np.eye(4))
    specular_values.append(network(pair, two_channel, 1.0)[0])
specular_best = max(specular_values)
assert specular_best < two_bound - 0.1

# ---- Planck function and the optimum --------------------------------------
grid = SkyGrid(24, 400)
black = np.ones(grid.weight.shape)
window = grid.in_window.astype(float)
optimal = grid.cone_pattern(T_SURF)
black_emission = float(np.sum(grid.weight * planck(grid.lam, T_SURF)))
assert abs(black_emission / (const.sigma * T_SURF**4) - 1) < 1e-4

q_optimal = optimal_flux(T_SURF)
q_positive = float(np.sum(grid.weight * np.maximum(grid.excess(T_SURF), 0)))
assert abs(q_optimal - q_positive) < 0.01

coarse = SkyGrid(10, 50)
cost = -(coarse.weight * coarse.excess(T_SURF)).ravel()
# The single inequality is redundant: the bounds already imply it.
solution = linprog(cost, A_ub=np.ones((1, cost.size)), b_ub=[cost.size],
                   bounds=(0, 1), method="highs")
assert solution.success
q_program = -solution.fun
assert abs(q_program - q_optimal) < 0.1     # coarse angular grid
relevant = np.abs(cost) > 1e-5
assert np.allclose(solution.x[relevant],
                   coarse.cone_pattern(T_SURF).ravel()[relevant], atol=1e-6)

for _ in range(20):
    trial = rng.uniform(0, 1, grid.weight.shape)
    shortfall = np.sum(grid.weight * np.abs(grid.excess(T_SURF))
                       * np.abs(optimal - trial))
    assert abs(q_optimal - grid.flux(trial, T_SURF) - shortfall) < 0.02

angles = {}
for lam, trans in [(8.5, 0.85), (9.6, 0.50), (11.0, 0.85)]:
    root = brentq(lambda mu: planck(lam, T_SURF)
                  - (1 - trans**(1 / mu)) * planck(lam, T_AIR), 0.01, 1.0)
    formula = float(cone_cosine(lam, trans, T_SURF, T_AIR))
    assert abs(root - formula) < 1e-8
    angles[lam] = np.degrees(np.arccos(formula))

# ---- Temperature derivative and lowest steady temperature -----------------
lam, wt, trans = spectral_nodes(WINDOW, 24)
edge = cone_cosine(lam, trans, T_SURF, T_AIR)
slope = float(np.sum(wt * np.pi * (1 - edge**2) * planck_slope(lam, T_SURF)))
difference = (optimal_flux(T_SURF + 0.01) - optimal_flux(T_SURF - 0.01)) / 0.02
assert abs(slope - difference) < 1e-4


def steady_temperature(flux):
    return brentq(lambda temp: flux(temp) - H_SHELTERED * (T_AIR - temp),
                  230.0, T_AIR - 0.1)


steady_optimal = steady_temperature(optimal_flux)
steady_frozen = steady_temperature(lambda temp: grid.flux(optimal, temp))
steady_window = steady_temperature(lambda temp: grid.flux(window, temp))
steady_black = steady_temperature(lambda temp: grid.flux(black, temp))
assert steady_optimal < min(steady_frozen, steady_window, steady_black)
retuned = grid.cone_pattern(steady_optimal)
assert abs(steady_temperature(lambda temp: grid.flux(retuned, temp))
           - steady_optimal) < 0.01

q_black = grid.flux(black, T_SURF)
q_window = grid.flux(window, T_SURF)
assert q_optimal > q_window and q_optimal > q_black

# ---- Surface warmer than the air ------------------------------------------
assert np.all(grid.excess(T_WARM) > 0)


def warm_excess(wavelength):
    diffuse = DIFFUSE_FRACTION * SUN_HALF_ANGLE**2 * planck(wavelength, T_SUN)
    return planck(wavelength, T_WARM) - planck(wavelength, T_AIR) - diffuse


crossing = brentq(warm_excess, 2.0, 6.0)
signs = np.sign(warm_excess(np.geomspace(0.3, 1000, 3000)))
assert np.count_nonzero(np.diff(signs)) == 1 and signs[-1] > 0
warm_black, warm_window = grid.flux(black, T_WARM), grid.flux(window, T_WARM)

# ---- Sizes of effects left out of the ideal radiative optimum -------------
sun_mu = np.cos(np.radians(SUN_ZENITH_DEG))
direct_sun = (SUN_TRANSMITTANCE * const.sigma * T_SUN**4
              * SUN_HALF_ANGLE**2 * sun_mu)
solar_load = SOLAR_ABSORPTANCE * direct_sun
assert np.all(sun_mu > edge)
window_sun = float(np.sum(wt * np.pi * SUN_HALF_ANGLE**2 * sun_mu
                          * trans**(1 / sun_mu) * planck(lam, T_SUN)))
q_imperfect = grid.flux(0.05 + 0.90 * optimal, T_SURF)
q_moist = optimal_flux(T_SURF, bands=[(a, b, t**2) for a, b, t in WINDOW])
q_cold_sky = optimal_flux(T_SURF, air=T_AIR - 10)
q_second = optimal_flux(T_SURF, bands=WINDOW + [(17.0, 22.0, 0.20)])
film_drop = q_optimal * FILM_THICKNESS / FILM_CONDUCTIVITY


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough typical values)")
print(f"Air, cold surface, warm surface: {T_AIR}, {T_SURF}, {T_WARM} K")
for low, high, t in WINDOW:
    print(f"Zenith transmittance {low}-{high} um: {t}")
print(f"Heat transfer, sheltered and open: {H_SHELTERED}, {H_OPEN} W/(m2 K)")
print(f"Sun: {T_SUN} K, half-angle {SUN_HALF_ANGLE*1e3:.2f} mrad, "
      f"zenith angle {SUN_ZENITH_DEG} deg")
print(f"Solar transmittance {SUN_TRANSMITTANCE}, diffuse/direct-normal "
      f"(above air) {DIFFUSE_FRACTION}")
print("TWO CHANNELS (radiance in units of B)")
print(f"Incoming radiance: {two_channel[0]}, {two_channel[1]}")
show("Upper bound", two_bound, "")
show("Retroreflector net loss", retro_net, "")
show("One-way reflector net loss", one_way_net, "")
print("One-way absorptivity:", one_way_abs, "emissivity:", one_way_emit)
show("Best reciprocal specular pair", abs(specular_best), "")
print("COLD SURFACE, radiative flux")
show("Blackbody emission", black_emission, "W/m2")
show("Net, black emitter", q_black, "W/m2")
show("Net, all-angle window emitter", q_window, "W/m2")
show("Net, optimum (closed form)", q_optimal, "W/m2")
show("Net, optimum (linear program)", q_program, "W/m2")
for wavelength, angle in angles.items():
    ratio = planck(wavelength, T_SURF) / planck(wavelength, T_AIR)
    print(f"At {wavelength} um: B ratio {ratio:.4f}, cone angle {angle:.2f} deg")
show("Slope of optimum with temperature", slope, "W/(m2 K)", 3)
print("STEADY TEMPERATURE, sheltered, no sunlight, no dew")
show("Black emitter", steady_black, "K")
show("All-angle window emitter", steady_window, "K")
show("Pattern optimized at 285 K", steady_frozen, "K")
show("Pattern optimized at its own temperature", steady_optimal, "K")
print("WARM SURFACE")
show("Short-wave limit outside Sun disk", crossing, "um")
show("Net thermal, black emitter", warm_black, "W/m2")
show("Net thermal, window emitter", warm_window, "W/m2")
print("NEGLECTED EFFECTS at the cold surface")
show("Convective gain, sheltered", H_SHELTERED * (T_AIR - T_SURF), "W/m2")
show("Convective gain, open", H_OPEN * (T_AIR - T_SURF), "W/m2")
show("Direct sunlight on surface", direct_sun, "W/m2", 1)
show(f"Absorbed direct sunlight at absorptance {SOLAR_ABSORPTANCE}", solar_load, "W/m2")
show("Direct sunlight inside window", window_sun, "W/m2")
show("Net with emissivity 0.95 / 0.05", q_imperfect, "W/m2")
show("Net optimum, doubled sky optical depth", q_moist, "W/m2")
show("Net optimum, sky 10 K colder", q_cold_sky, "W/m2")
show("Net optimum with 17-22 um window, t=0.20", q_second, "W/m2")
print(f"Film: {FILM_THICKNESS*1e6:.0f} um, {FILM_CONDUCTIVITY} W/(m K); "
      f"temperature drop {film_drop:.3f} K")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough typical values)
Air, cold surface, warm surface: 300.0, 285.0, 330.0 K
Zenith transmittance 8.0-9.3 um: 0.85
Zenith transmittance 9.3-9.9 um: 0.5
Zenith transmittance 9.9-13.0 um: 0.85
Heat transfer, sheltered and open: 2.0, 8.0 W/(m2 K)
Sun: 5800.0 K, half-angle 4.65 mrad, zenith angle 30.0 deg
Solar transmittance 0.75, diffuse/direct-normal (above air) 0.1
TWO CHANNELS (radiance in units of B)
Incoming radiance: 5.0, 0.2
Upper bound: 0.80
Retroreflector net loss: 0.80
One-way reflector net loss: 0.80
One-way absorptivity: [0. 1.] emissivity: [1. 0.]
Best reciprocal specular pair: 0.00
COLD SURFACE, radiative flux
Blackbody emission: 374.10 W/m2
Net, black emitter: 17.84 W/m2
Net, all-angle window emitter: 70.54 W/m2
Net, optimum (closed form): 71.18 W/m2
Net, optimum (linear program): 71.17 W/m2
At 8.5 um: B ratio 0.7424, cone angle 83.12 deg
At 9.6 um: B ratio 0.7676, cone angle 61.64 deg
At 11.0 um: B ratio 0.7929, cone angle 84.07 deg
Slope of optimum with temperature: 1.922 W/(m2 K)
STEADY TEMPERATURE, sheltered, no sunlight, no dew
Black emitter: 286.67 K
All-angle window emitter: 274.58 K
Pattern optimized at 285 K: 274.20 K
Pattern optimized at its own temperature: 274.08 K
WARM SURFACE
Short-wave limit outside Sun disk: 3.41 um
Net thermal, black emitter: 316.20 W/m2
Net thermal, window emitter: 183.08 W/m2
NEGLECTED EFFECTS at the cold surface
Convective gain, sheltered: 30.00 W/m2
Convective gain, open: 120.00 W/m2
Direct sunlight on surface: 901.2 W/m2
Absorbed direct sunlight at absorptance 0.03: 27.04 W/m2
Direct sunlight inside window: 0.96 W/m2
Net with emissivity 0.95 / 0.05: 64.95 W/m2
Net optimum, doubled sky optical depth: 47.10 W/m2
Net optimum, sky 10 K colder: 77.44 W/m2
Net optimum with 17-22 um window, t=0.20: 71.99 W/m2
Film: 100 um, 0.2 W/(m K); temperature drop 0.036 K
ALL CHECKS PASSED
```
